# Nuclear-charge derivatives and the leading virtual-crystal energy: verification in Python

```python
"""
Result under test (atomic units inside, eV and angstrom in the output):
    dE/dZ at fixed electron number = V_M + B
V_M : potential at the nucleus from all electrons and all other nuclei
B   : basis response, 2 sum_i f_i <d(psi_i)/dZ at fixed coefficients | H - e_i | psi_i>
For a neutral change of Z the derivative is V_M + B + mu (mu: level being filled);
B vanishes in a fixed basis, such as the splines used for the virtual atoms.
Consequences for virtual atoms and virtual crystals are tested on radial atoms,
on a one-electron LAPW problem and on a six-site ring with fractional charges.
"""
from functools import lru_cache
from itertools import combinations
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10


def slope(f, x, h):
    """Five-point central derivative."""
    return (8 * (f(x + h) - f(x - h)) - (f(x + 2 * h) - f(x - 2 * h))) / (12 * h)


def gauss_grid(edges, points):
    x, w = np.polynomial.legendre.leggauss(points)
    a, b = np.array(edges[:-1]), np.array(edges[1:])
    r = 0.5 * (a + b)[:, None] + 0.5 * (b - a)[:, None] * x
    return r.ravel(), (0.5 * (b - a)[:, None] * w).ravel()


def matrices(grid, l, left, right, v):
    """<left|H|right> with gradient-gradient kinetic energy, and <left|right>."""
    r, w = grid
    (Y, dY), (X, dX) = left, right
    local = w * (v + 0.5 * l * (l + 1) / r**2)
    H = 0.5 * dY.T @ (w[:, None] * dX) + Y.T @ (local[:, None] * X)
    return H, Y.T @ (w[:, None] * X)


# ---------- self-consistent radial atoms, Dirac exchange ----------
BOX = 14.0 / ANG
edges = np.concatenate([[0.0], np.geomspace(0.01, BOX, 34)])
grid = gauss_grid(edges, 12)
r, w = grid
DEG = 7
knots = np.concatenate([[0.0] * DEG, edges, [BOX] * DEG])
count = len(knots) - DEG - 1
spline = BSpline(knots, np.eye(count), DEG)
B, dB = spline(r)[:, 1:-1], spline.derivative()(r)[:, 1:-1]
poisson = np.linalg.solve(dB.T @ (w[:, None] * dB), B.T)
SPLINES = [(B, dB), (B, dB)]
start = {"v": 12 / r * (1 - np.exp(-3 * r))}


def atom(Z, n3p, basis, trap=0.0):
    """Shells 1s2 2s2 3s2 2p6 3p^n3p; trap*r^2 is an optional outer potential."""
    occupations = [np.array([2.0, 2.0, 2.0]), np.array([6.0, n3p])]
    v, outer = start["v"].copy(), -Z / r + trap * r**2
    for _ in range(500):
        q, core, kinetic, levels, coeffs = 0 * r, 0 * r, 0.0, [], []
        for l, f in enumerate(occupations):
            H, S = matrices(grid, l, basis[l], basis[l], outer + v)
            e, c = eigh(H, S)
            e, c = e[:len(f)], c[:, :len(f)]
            dens = (basis[l][0] @ c)**2 * f
            q += dens.sum(axis=1)
            core += dens[:, :-1].sum(axis=1)
            kinetic += f @ e - w @ (dens.sum(axis=1) * (outer + v))
            levels.append(e)
            coeffs.append(c)
        hartree = B @ (poisson @ (w * q / r)) / r + (w @ q) / BOX
        exchange = -(3 * q / (4 * np.pi * r**2) / np.pi)**(1 / 3)
        new = hartree + exchange
        if np.max(np.abs(new - v)) < 1e-9:
            break
        v += 0.3 * (new - v)
    else:
        raise RuntimeError("atom did not converge")
    start["v"] = v
    energy = kinetic + w @ (q * (outer + 0.5 * hartree + 0.75 * exchange))
    return SimpleNamespace(E=energy, VM=-(w @ (q / r)), VMcore=-(w @ (core / r)),
                           mu=levels[1][1], levels=levels, coeffs=coeffs,
                           f=occupations, v=outer + v)


@lru_cache(maxsize=None)
def virtual(x, trap=0.0):
    """Neutral virtual atom between Al (x=0) and Si (x=1)."""
    return atom(13 + x, 1 + x, SPLINES, trap)


al = virtual(0.0)
fixed_N = slope(lambda z: atom(z, 1.0, SPLINES).E, 13.0, 0.02)
assert abs(fixed_N - al.VM) < 2e-6
neutral = slope(lambda x: virtual(x).E, 0.0, 0.02)
first = al.VM + al.mu
assert abs(neutral - first) < 2e-6
print("RADIAL ATOMS, Al to Si, Dirac exchange")
print(f"box radius = {BOX*ANG:.1f} angstrom")
print(f"E(Al) = {al.E*EV:.3f} eV")
print(f"Al, fixed N: dE/dZ by differences = {fixed_N*EV:.4f} eV")
print(f"Al: V_M = {al.VM*EV:.4f} eV")
print(f"Al: mu (3p level) = {al.mu*EV:.4f} eV")
print(f"Al, neutral: dE/dZ by differences = {neutral*EV:.4f} eV")
print(f"Al: V_M + mu = {first*EV:.4f} eV")

rest = []
for x in (0.1, 0.2):
    change = virtual(x).E - al.E
    rest.append(change - x * first)
    print(f"x={x}: E(x)-E(0) = {change*EV:.3f} eV, leading term = {x*first*EV:.3f} eV")
print(f"remainder ratio, x=0.2 over x=0.1 = {rest[1]/rest[0]:.3f}")
assert abs(rest[1] / rest[0] - 4) < 0.2

si, mid = virtual(1.0), virtual(0.5)
nodes, weights = gauss_grid([0.0, 1.0], 4)
integral = sum(g * (virtual(x).VM + virtual(x).mu) for x, g in zip(nodes, weights))
assert abs(integral - (si.E - al.E)) < 1e-5
print(f"E(Si) = {si.E*EV:.3f} eV")
print(f"E(Si)-E(Al) = {(si.E-al.E)*EV:.4f} eV")
print(f"integral of V_M+mu, 4 Gauss points = {integral*EV:.4f} eV")
print(f"V_M+mu at x=0.5 = {(mid.VM+mid.mu)*EV:.4f} eV")

curvature = slope(lambda x: virtual(x).VM + virtual(x).mu, 0.5, 0.02)
core_curv = slope(lambda x: virtual(x).VMcore, 0.5, 0.02)
bow = mid.E - 0.5 * (al.E + si.E)
assert abs(bow + curvature / 8) < 0.02 * abs(bow)
assert core_curv / curvature > 0.5
print(f"E'' at x=0.5 from d(V_M+mu)/dx = {curvature*EV:.3f} eV")
print(f"share of E'' from 1s,2s,2p part of V_M = {core_curv/curvature:.3f}")
print(f"bow E(1/2)-[E(0)+E(1)]/2 = {bow*EV:.4f} eV")
print(f"-E''/8 = {-curvature/8*EV:.4f} eV")

TRAP = ANG**2 / EV  # 1 eV at 1 angstrom, quadratic in r
shift = [virtual(x, TRAP).E - virtual(x).E for x in (0.0, 0.5, 1.0)]
bow_shift = shift[1] - 0.5 * (shift[0] + shift[2])
assert abs(bow_shift) < 0.1 * abs(bow)
print(f"trap potential at 1 angstrom = {TRAP*EV/ANG**2:.1f} eV")
for name, s in zip(("0", "0.5", "1"), shift):
    print(f"x={name}: E(trap)-E(free) = {s*EV:.4f} eV")
print(f"bow of that difference = {bow_shift*EV:.4f} eV")

# ---------- small Slater basis whose exponents follow Z ----------
RATIOS = [1.1 * 0.55**np.arange(5), 0.5 * 0.4**np.arange(3)]


def slater(Z):
    basis = []
    for l, c in enumerate(RATIOS):
        R, zeta = r[:, None], Z * c
        decay = np.exp(-zeta * R) * zeta**(l + 1.5)
        basis.append((R**(l + 1) * decay,
                      ((l + 1) * R**l - zeta * R**(l + 1)) * decay))
    return basis


small = atom(13.0, 1.0, slater(13.0))
moving = slope(lambda z: atom(z, 1.0, slater(z)).E, 13.0, 0.02)
frozen_basis = slater(13.0)
frozen = slope(lambda z: atom(z, 1.0, frozen_basis).E, 13.0, 0.02)
response = 0.0
for l, (X, dX) in enumerate(frozen_basis):
    c = RATIOS[l]
    norm_rate = (l + 1.5) / 13.0
    moved = (norm_rate * X - c * r[:, None] * X,
             norm_rate * dX - c * (X + r[:, None] * dX))
    H, S = matrices(grid, l, moved, (X, dX), small.v)
    for f, e, d in zip(small.f[l], small.levels[l], small.coeffs[l].T):
        response += 2 * f * d @ (H - e * S) @ d
assert abs(response) > 1e-5
assert abs(moving - small.VM - response) < 3e-6
assert abs(frozen - small.VM) < 3e-6
print("Al IN A SMALL SLATER BASIS (5 s, 3 p functions)")
print(f"energy above spline result = {(small.E-al.E)*EV:.3f} eV")
print(f"V_M = {small.VM*EV:.4f} eV")
print(f"dE/dZ, exponents follow Z = {moving*EV:.4f} eV")
print(f"dE/dZ, exponents frozen = {frozen*EV:.4f} eV")
print(f"basis response B from formula = {response*EV:.4f} eV")

# ---------- one electron, Z=3, LAPW basis for l=0 ----------
Z0, SPHERE = 3.0, 0.8 / ANG
r_in, w_in = gauss_grid([0.0, SPHERE], 50)
r_out, w_out = gauss_grid([SPHERE, SPHERE + 4, SPHERE + 14], 40)
lapw_grid = (np.concatenate([r_in, r_out]), np.concatenate([w_in, w_out]))
LEVEL = -Z0**2 / 2
STEPS = (0.01, 0.005, 0.0025)


def tail(x, k):
    """Outer function r t^k exp(-t), t = Z0 (r - sphere radius), and its slope.
    The decay is fixed, so these functions do not follow the nuclear charge."""
    t = Z0 * (x - SPHERE)
    decay = np.exp(-t)
    value = x * t**k * decay
    gradient = ((1 - Z0 * x) * t**k + x * k * Z0 * t**max(k - 1, 0)) * decay
    return np.array([value, gradient])


def sphere_solution(x, Z, E):
    """Regular Coulomb solution u and its energy derivative, by power series."""
    a, b = np.zeros(70), np.zeros(70)
    a[1] = 1.0
    for k in range(2, 70):
        a[k] = -2 * (Z * a[k - 1] + E * a[k - 2]) / (k * (k - 1))
        b[k] = -2 * (Z * b[k - 1] + E * b[k - 2] + a[k - 2]) / (k * (k - 1))
    P = np.polynomial.polynomial
    val = np.array([P.polyval(x, a), P.polyval(x, b)])
    der = np.array([P.polyval(x, P.polyder(a)), P.polyval(x, P.polyder(b))])
    return val, der


def lapw_basis(Z, E_l, E_lo=None):
    val, der = sphere_solution(r_in, Z, E_l)
    edge = np.array(sphere_solution(SPHERE, Z, E_l))
    columns = []
    for k in range(4):
        outside = tail(r_out, k)
        ab = np.linalg.solve(edge, tail(SPHERE, k))
        columns.append([np.concatenate([ab @ val, outside[0]]),
                        np.concatenate([ab @ der, outside[1]])])
    if E_lo is not None:
        val2, der2 = sphere_solution(r_in, Z, E_lo)
        ab = np.linalg.solve(edge, np.array(sphere_solution(SPHERE, Z, E_lo))[:, 0])
        zero = 0 * r_out
        columns.append([np.concatenate([val2[0] - ab @ val, zero]),
                        np.concatenate([der2[0] - ab @ der, zero])])
    return np.array(columns).transpose(1, 2, 0)


def lapw_test(E_l, E_lo=None):
    def solve(Z):
        X = lapw_basis(Z, E_l, E_lo)
        e, c = eigh(*matrices(lapw_grid, 0, X, X, -Z / lapw_grid[0]))
        return e[0], c[:, 0], X
    e, c, X = solve(Z0)
    VM = -(lapw_grid[1] @ ((X[0] @ c)**2 / lapw_grid[0]))
    mismatch = []
    for h in STEPS:  # the last, finest step supplies the results
        moved = slope(lambda z: lapw_basis(z, E_l, E_lo), Z0, h)
        H, S = matrices(lapw_grid, 0, moved, X, -Z0 / lapw_grid[0])
        B_formula = 2 * c @ (H - e * S) @ c
        total = slope(lambda z: solve(z)[0], Z0, h)
        mismatch.append(total - VM - B_formula)
    assert abs(mismatch[-1]) < 1e-6, f"LAPW mismatch by step, hartree: {mismatch}"
    return e, VM, total, B_formula, mismatch


print("ONE ELECTRON, Z=3, LAPW")
print(f"sphere radius = {SPHERE*ANG:.2f} angstrom, exact level = {LEVEL*EV:.4f} eV")
found, checks = {}, {}
for label, up, lo in (("E_l 0.5 eV above level", 0.5, None),
                      ("E_l 1 eV above level", 1, None),
                      ("E_l 2.5 eV above level", 2.5, None),
                      ("E_l 5 eV above level", 5, None),
                      ("E_l 10 eV above level", 10, None),
                      ("same 10 eV, plus LO 10 eV below", 10, -10)):
    E_lo = None if lo is None else LEVEL + lo / EV
    e, VM, total, resp, checks[(up, lo)] = lapw_test(LEVEL + up / EV, E_lo)
    found[(up, lo)] = resp
    print(f"{label}: level error = {(e-LEVEL)*EV:.7f} eV")
    print(f"  V_M = {VM*EV:.5f}, dE/dZ = {total*EV:.5f}, B = {resp*EV:.6f} eV")
print("dE/dZ-V_M-B at 2.5 eV, Z steps 0.01, 0.005, 0.0025: "
      + ", ".join(f"{m*EV:.1e}" for m in checks[(2.5, None)]) + " eV")
powers = []
for low, high in ((0.5, 1), (2.5, 5), (5, 10)):
    powers.append(np.log2(abs(found[(high, None)] / found[(low, None)])))
    print(f"power of B in the detuning, {low} to {high} eV = {powers[-1]:.3f}")
assert abs(powers[0] - 2) < 0.4
assert abs(found[(10, -10)]) < 0.5 * abs(found[(10, None)])

# ---------- six-site ring as a small periodic alloy ----------
SITES, BOND, D = 6, 1.0, 0.05
angle = 2 * np.pi * np.arange(SITES) / SITES
mol = gto.M(atom=[("H", (BOND * np.cos(t), BOND * np.sin(t), 0.0)) for t in angle],
            basis="6-31g", unit="Angstrom", verbose=0)
places = mol.atom_coords()
inverse_r = []
for place in places:
    with mol.with_rinv_origin(place):
        inverse_r.append(mol.intor("int1e_rinv"))
inverse_r = np.array(inverse_r)
gaps = np.linalg.norm(places[:, None] - places[None], axis=2) + np.eye(SITES)
inverse_gap = 1 / gaps - np.eye(SITES)


def ring(charges):
    """Energy followed by V_M at each site, six electrons, fixed basis."""
    h = mol.intor("int1e_kin") - np.einsum("a,aij->ij", charges, inverse_r)
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: h
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 200
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    energy = mf.energy_elec(dm, h)[0] + 0.5 * charges @ inverse_gap @ charges
    VM = -np.einsum("aij,ji->a", inverse_r, dm) + inverse_gap @ charges
    return np.append(energy, VM)


uniform = np.ones(SITES)
base = ring(uniform)
change = slope(lambda z: ring(np.append(z, uniform[1:])), 1.0, 0.02)
assert abs(change[0] - base[1]) < 2e-6
assert np.ptp(base[1:]) < 1e-5
K = change[1:]
K_matrix = np.array([[K[(j - i) % SITES] for j in range(SITES)] for i in range(SITES)])
direct, predicted = {}, {}
for chosen in combinations(range(SITES), SITES // 2):
    delta = -D * np.ones(SITES)
    delta[list(chosen)] = D
    direct[chosen] = ring(uniform + delta)[0] - base[0]
    predicted[chosen] = 0.5 * delta @ K_matrix @ delta
scale = max(abs(p) for p in predicted.values())
assert max(abs(direct[c] - predicted[c]) for c in direct) < 0.03 * scale
mean = np.mean(list(direct.values()))
mean_formula = 0.5 * SITES * D**2 * (K[0] - K[1:].sum() / (SITES - 1))
assert abs(mean - mean_formula) < 0.03 * abs(mean_formula)
print("SIX-SITE RING, Hartree-Fock, 6-31G")
print(f"neighbour distance = {BOND:.1f} angstrom, charges 1 +/- {D}")
print(f"V_M = {base[1]*EV:.4f} eV, dE/dZ of one site = {change[0]*EV:.4f} eV")
print("K_00, K_01, K_02, K_03 = " + ", ".join(f"{k*EV:.3f}" for k in K[:4]) + " eV")
for label, c in (("alternating", (0, 2, 4)), ("blocks", (0, 1, 2)), ("mixed", (0, 1, 3))):
    print(f"{label}: E-E_virtual = {direct[c]*EV:.5f} eV, "
          f"response formula = {predicted[c]*EV:.5f} eV")
print(f"mean of {len(direct)} arrangements = {mean*EV:.5f} eV, "
      f"formula = {mean_formula*EV:.5f} eV")
print("OK")
```

It prints:

```
RADIAL ATOMS, Al to Si, Dirac exchange
box radius = 14.0 angstrom
E(Al) = -6540.171 eV
Al, fixed N: dE/dZ by differences = -1206.8109 eV
Al: V_M = -1206.8109 eV
Al: mu (3p level) = -1.9531 eV
Al, neutral: dE/dZ by differences = -1208.7640 eV
Al: V_M + mu = -1208.7640 eV
x=0.1: E(x)-E(0) = -121.517 eV, leading term = -120.876 eV
x=0.2: E(x)-E(0) = -244.317 eV, leading term = -241.753 eV
remainder ratio, x=0.2 over x=0.1 = 4.005
E(Si) = -7813.621 eV
E(Si)-E(Al) = -1273.4501 eV
integral of V_M+mu, 4 Gauss points = -1273.4501 eV
V_M+mu at x=0.5 = -1273.2688 eV
E'' at x=0.5 from d(V_M+mu)/dx = -130.101 eV
share of E'' from 1s,2s,2p part of V_M = 0.828
bow E(1/2)-[E(0)+E(1)]/2 = 16.2624 eV
-E''/8 = 16.2627 eV
trap potential at 1 angstrom = 1.0 eV
x=0: E(trap)-E(free) = 8.1209 eV
x=0.5: E(trap)-E(free) = 8.3441 eV
x=1: E(trap)-E(free) = 8.4180 eV
bow of that difference = 0.0747 eV
Al IN A SMALL SLATER BASIS (5 s, 3 p functions)
energy above spline result = 13.207 eV
V_M = -1213.3076 eV
dE/dZ, exponents follow Z = -1208.1723 eV
dE/dZ, exponents frozen = -1213.3076 eV
basis response B from formula = 5.1353 eV
ONE ELECTRON, Z=3, LAPW
sphere radius = 0.80 angstrom, exact level = -122.4512 eV
E_l 0.5 eV above level: level error = 0.0000004 eV
  V_M = -81.63145, dE/dZ = -81.63390, B = -0.002451 eV
E_l 1 eV above level: level error = 0.0000063 eV
  V_M = -81.62328, dE/dZ = -81.63209, B = -0.008807 eV
E_l 2.5 eV above level: level error = 0.0002532 eV
  V_M = -81.56519, dE/dZ = -81.60047, B = -0.035277 eV
E_l 5 eV above level: level error = 0.0042600 eV
  V_M = -81.35128, dE/dZ = -81.34546, B = 0.005821 eV
E_l 10 eV above level: level error = 0.0754215 eV
  V_M = -80.44023, dE/dZ = -78.98656, B = 1.453668 eV
same 10 eV, plus LO 10 eV below: level error = 0.0000174 eV
  V_M = -81.61914, dE/dZ = -81.63384, B = -0.014706 eV
dE/dZ-V_M-B at 2.5 eV, Z steps 0.01, 0.005, 0.0025: -4.4e-05, -2.7e-06, -1.7e-07 eV
power of B in the detuning, 0.5 to 1 eV = 1.845
power of B in the detuning, 2.5 to 5 eV = -2.599
power of B in the detuning, 5 to 10 eV = 7.964
SIX-SITE RING, Hartree-Fock, 6-31G
neighbour distance = 1.0 angstrom, charges 1 +/- 0.05
V_M = -27.9498 eV, dE/dZ of one site = -27.9498 eV
K_00, K_01, K_02, K_03 = -33.285, 12.837, 8.096, 12.129 eV
alternating: E-E_virtual = -0.41117 eV, response formula = -0.41172 eV
blocks: E-E_virtual = -0.31665 eV, response formula = -0.31690 eV
mixed: E-E_virtual = -0.32425 eV, response formula = -0.32399 eV
mean of 20 arrangements = -0.33066 eV, formula = -0.33063 eV
OK
```
